# Direct-to-indirect crossover in AlGaAs: band edges, valley populations and corrections

**Data for all parts.** In unstrained Al$_x$Ga$_{1-x}$As at 300 K the top of the valence band lies at the zone centre Γ. The conduction band has competing minima at Γ and near X. Their energies above the valence-band top, in eV, are taken as

$$E_\Gamma(x)=1.424+1.247x,\qquad E_X(x)=1.900+0.125x+0.143x^2,$$

for $0\le x\le1$, where $x$ is the aluminium fraction. The gap is direct when the lowest conduction minimum is at Γ, and indirect otherwise. Energies are in eV unless meV is written.

## Part (a)

**Question.** Show that the Γ and X edges cross once, and no more than once, between GaAs and AlAs. State which edge is lower on each side.

**Answer.** Both gaps are measured from the same valence-band top, so that energy cancels when they are subtracted. The difference is therefore the separation of the two conduction edges:

$$D(x)=E_X-E_\Gamma=(1.900-1.424)+(0.125-1.247)x+0.143x^2,$$

$$D(x)=0.476-1.122x+0.143x^2 .$$

A positive $D$ means that Γ is lower. At the ends of the range,

$$D(0)=0.476\ \text{eV},\qquad D(1)=0.476-1.122+0.143=-0.503\ \text{eV}.$$

$D$ is continuous and changes sign, so it has at least one zero. Its derivative is

$$D'(x)=-1.122+0.286x .$$

For $0\le x\le1$ this is at most $-1.122+0.286=-0.836$ eV, so $D$ falls throughout the range and cannot vanish twice. There is one crossing, at a composition called $x_c$ below. Γ is the lower of the two edges for $x<x_c$, and X for $x>x_c$.

The cause is the difference in slopes. Adding aluminium raises both edges relative to the valence band, but it raises Γ much faster.

The straight Γ line is normally fitted only up to about $x=0.45$. In the real alloy the Γ gap rises faster above that composition, so $D(1)$ and the Γ energies quoted below for larger $x$ belong to the formulas, not to the material. A higher Γ edge there makes $D$ more negative and adds no second crossing.

## Part (b)

**Question.** Find $x_c$, the gap there, and the corresponding photon wavelength. Confirm $x_c$ by a method that needs no square root.

**Answer.** Setting $D=0$ gives $0.143x^2-1.122x+0.476=0$, with roots

$$x=\frac{1.122\pm\sqrt{1.122^2-4(0.143)(0.476)}}{2(0.143)} .$$

The quantity under the root is $1.258884-0.272272=0.986612$, and its square root is $0.9933$. The upper sign gives $x=7.396$, which is not a composition. The lower sign gives

$$x_c=\frac{1.122-0.9933}{0.286}=0.450 .$$

The numerator is a small difference of larger numbers, so the square root must be carried to at least four decimals.

The gap follows from either formula. From the Γ line,

$$E_c=1.424+1.247(0.45006)=1.985\ \text{eV}.$$

A photon of this energy has wavelength

$$\lambda=\frac{hc}{E_c}=\frac{1239.8\ \text{eV nm}}{1.9852\ \text{eV}}\approx 625\ \text{nm},$$

which is red light.

For the confirmation, solve $D=0$ for the linear term and use the result as an iteration:

$$x_{n+1}=\frac{0.476+0.143x_n^2}{1.122}.$$

Starting from $x_0=0$, the successive values are $0.4242,\ 0.4472,\ 0.4497,\ 0.4500$. The first is the crossing that would be found without the quadratic term, called bowing. Bowing raises the X edge and so moves the crossing up by about 0.026.

To see why the iteration converges, subtract the equation obeyed by $x_c$:

$$x_{n+1}-x_c=\frac{0.143\,(x_n+x_c)}{1.122}\,(x_n-x_c).$$

Near the solution $x_n+x_c\approx2x_c$, so each step multiplies the error by $0.286x_c/1.122=0.115$. Each step thus gains nearly one decimal digit.

## Part (c)

**Question.** A third set of minima lies at L, with the rough line $E_L=1.708+0.642x$. Does the crossing found above still mark the change from a direct to an indirect gap? How secure is the conclusion?

**Answer.** The crossing keeps its meaning if L is not the lowest edge at any composition. Compare L with each of the other edges.

First, $E_L-E_\Gamma=0.284-0.605x$. This is negative for $x>0.284/0.605=0.469$, so L lies below Γ above that composition.

Second,

$$E_L-E_X=-0.192+0.517x-0.143x^2 .$$

Its derivative, $0.517-0.286x$, is positive over the whole range, so this difference rises steadily. It vanishes at $x=0.420$, and L lies below X for smaller $x$.

To be lowest, L would need both $x>0.469$ and $x<0.420$, which is impossible. With these three curves the gap therefore changes from direct, at Γ, to indirect, at X, at $x_c=0.450$.

The energies at three compositions show the ordering:

| $x$ | $E_\Gamma$ (eV) | $E_X$ (eV) | $E_L$ (eV) |
|---|---|---|---|
| 0.30 | 1.798 | 1.950 | 1.901 |
| 0.45 | 1.985 | 1.985 | 1.997 |
| 0.60 | 2.172 | 2.026 | 2.093 |

At $x=0.30$ the nearest competitor of Γ is L, not X.

The conclusion is not very secure, because at $x_c$ the L edge is higher by just 11.7 meV. If the true L line lay more than this below the one assumed, with the other two curves unchanged, L would become lowest in a window around 0.45, which is narrow if the excess is small. Γ would then lose its place to L at a composition somewhat below $x_c$. The rough L line cannot exclude this.

## Part (d)

**Question.** The separation $D$ is in error by a small constant energy $\delta$. By how much does the crossing move? How many digits of $x_c$ deserve to be quoted?

**Answer.** Let the true separation be $D(x)+\delta$, and let the true crossing be $x_c+\Delta x$. To first order in the small quantities,

$$0=D(x_c+\Delta x)+\delta\approx D'(x_c)\,\Delta x+\delta,$$

because $D(x_c)=0$. Define the positive slope $s=-D'(x_c)=1.122-0.286x_c$. Then

$$\Delta x=\frac{\delta}{s}.$$

The solution in part (b) gives $0.286x_c=1.122-0.9933$, so $s=0.9933$ eV: the slope equals the square root already calculated.

Since $s$ is close to 1 eV, an error of 10 meV moves the crossing by about 0.010. Solving the shifted quadratic confirms this: $x_c$ becomes 0.460 when $D$ is raised by 10 meV, and 0.440 when it is lowered by 10 meV. The sign is as expected, since raising X relative to Γ keeps the alloy direct up to a larger aluminium fraction.

If the fitted gaps are uncertain by about 10 meV relative to each other, the result should be written $x_c\approx0.45$, with the second decimal uncertain by one unit. The third decimal describes the formulas, not the material.

## Part (e)

**Question.** Electrons in thermal equilibrium at 300 K share the valleys. Use these rough effective masses, in units of the free-electron mass: 0.10 at Γ; 1.2 (longitudinal) and 0.23 (transverse) in each of three X valleys; 1.6 and 0.09 in each of four L valleys. At what composition do Γ and X hold equal numbers of electrons? Where does Γ cease to hold half of all electrons? How are the electrons shared at $x_c$? Take a density of $1\times10^{17}$ cm$^{-3}$.

**Answer.** Assume first that the occupation of every state is small, so that the Boltzmann factor may replace the Fermi function. Let $g_v$ be the number of equivalent valleys of type $v$, and $E_F$ the Fermi level measured from the valence-band top. With two spin states, the density in valleys of type $v$ is

$$n_v=2g_v\,e^{-(E_v-E_F)/kT}\prod_{i=1}^{3}\int_{-\infty}^{\infty}\frac{dk_i}{2\pi}\,e^{-\hbar^2k_i^2/2m_ikT}.$$

Each integral is Gaussian and equals $\sqrt{m_ikT/2\pi\hbar^2}$ once the factor $1/2\pi$ is included. With $m_d=(m_lm_t^2)^{1/3}$ the product gives

$$n_v=N_v\,e^{-(E_v-E_F)/kT},\qquad N_v=2g_v\left(\frac{m_dkT}{2\pi\hbar^2}\right)^{3/2}.$$

The effective densities of states are $N_\Gamma=7.94\times10^{17}$, $N_X=1.90\times10^{19}$ and $N_L=1.14\times10^{19}$ cm$^{-3}$. The common factors cancel in the ratio

$$\frac{N_X}{N_\Gamma}=\frac{3\sqrt{1.2\,(0.23)^2}}{(0.10)^{3/2}}=23.9 .$$

Equal populations require $N_\Gamma e^{-E_\Gamma/kT}=N_Xe^{-E_X/kT}$. Taking logarithms, with $kT=25.85$ meV,

$$D=kT\ln\frac{N_X}{N_\Gamma}=25.85\ \text{meV}\times\ln 23.9\approx 82\ \text{meV}.$$

The X edge must therefore still be about 82 meV above Γ. Solving $0.476-1.122x+0.143x^2=0.082$ for the root inside the range gives $x=0.368$.

For Γ to hold half of all electrons, X and L together must hold as many as Γ:

$$\frac{N_X}{N_\Gamma}e^{-D/kT}+\frac{N_L}{N_\Gamma}e^{-(E_L-E_\Gamma)/kT}=1 .$$

The numerical solution is $x=0.339$. At that composition the first term is about 0.32 and the second about 0.68, so L takes more electrons from Γ than X does.

At $x_c$ the Γ and X energies are equal, and L is 11.7 meV higher. Relative to Γ, the populations are 1, 23.9 and

$$\frac{N_L}{N_\Gamma}e^{-11.7/25.85}=14.4\times0.636=9.2 .$$

The shares are 2.9% in Γ, 70% in X and 27% in L. Equal edge energies do not mean equal populations, because the X and L valleys are heavier and more numerous and offer many more states within $kT$ of their edges. As $T\to0$ with the band edges held fixed, the energy offset $kT\ln(N_X/N_\Gamma)$ vanishes, and the population crossover moves to the edge crossover. This limit applies to the Boltzmann expression, so the density must be low enough to keep the electrons non-degenerate on the way.

The Boltzmann assumption can now be checked. The quantity $z=e^{(E_F-E_{\min})/kT}$, with $E_{\min}$ the lowest edge, is 0.0037 at $x_c$ and 0.063 at $x=0.339$. Expanding the Fermi function to second order in $z$ changes the density of the lowest valley by the relative amount $-z/2^{3/2}$. This is about $-2\%$ in the second case, too little to matter beside the rough masses.

## Part (f)

**Question.** Estimate how $x_c$ changes (i) at 77 K and 400 K, and (ii) at 300 K in a layer grown on (001) GaAs and held to the in-plane lattice constant of GaAs. Use the rough parameters given below. Discuss what the results mean for real layers.

**Answer.** (i) Let each gap follow the Varshni form $E(T)=E(0)-\alpha T^2/(T+\beta)$, with $\alpha_\Gamma=0.54$ meV/K, $\alpha_X=0.46$ meV/K and $\beta=204$ K for both. These are GaAs-like values, assumed here to hold for the alloy. Subtracting the two gaps, the change of $D$ from its 300 K value is

$$\delta(T)=(\alpha_\Gamma-\alpha_X)\left[\frac{T^2}{T+\beta}-\frac{300^2}{300+\beta}\right].$$

At 77 K this is $0.08\times(21.1-178.6)=-12.6$ meV, and the crossing moves to 0.437. At 400 K it is $+6.9$ meV, and the crossing moves to 0.457. Cooling widens both gaps, but it widens Γ more, which favours X. The result rests on a small difference between two coefficients, so its size is less certain than its digits suggest.

(ii) Take the lattice constant as $0.56533+0.00078x$ nm. The alloy is slightly larger than GaAs, so at $x_c$ the layer is compressed in its plane by

$$e_\parallel=\frac{0.56533}{0.56533+0.00078x_c}-1=-0.062\% .$$

The top surface is free, so the perpendicular stress vanishes: $C_{11}e_\perp+2C_{12}e_\parallel=0$. With $C_{12}/C_{11}=0.45$, this gives $e_\perp=-0.90\,e_\parallel=+0.056\%$. The relative volume change is $t=2e_\parallel+e_\perp=-0.068\%$.

Two effects change $D$. Let the hydrostatic coefficient of $E_\Gamma-E_X$ be $-9$ eV. Compression then raises Γ relative to the mean X energy by $(-9\ \text{eV})\,t\approx6.1$ meV, which lowers $D$ by that amount. The shear part of the strain splits the X valleys. With a shear constant of 6 eV, the valleys along the two in-plane axes shift by

$$6\ \text{eV}\times\left(e_\parallel-\frac{t}{3}\right)\approx-2.4\ \text{meV}.$$

These are the lower X valleys, so they fix the edge. The total is $\delta=-8.5$ meV, and the crossing moves to 0.442. Strain also shifts the valence edge, but that shift is common to both gaps and cancels in $D$.

**Comparison with real layers.** The crossover depends on the fit chosen for the gaps. Another set of end-point gaps and bowing parameters gives about 0.43 at 300 K, so the second decimal of the model's 0.45 should not be read as a measured constant. At $x=0.30$ the model gives a direct gap with about 100 meV between Γ and L. Layers grown coherently on GaAs break the assumption of zero strain, which moves the estimate from 0.450 to 0.442. For light emission at 300 K the populations are the more restrictive guide: in this model, at the stated density, Γ already holds less than half of the electrons above $x\approx0.34$. Electrons at X or L need a phonon or disorder to supply the change of crystal momentum when they recombine with holes at Γ.

The estimates in this part do not include the L valleys, whose edge also shifts with temperature and strain, so they do not establish that L stays above the other edges under cooling, heating or strain. Mixing of valleys by alloy disorder, excitons and the detailed shape of the X minimum are also left out and have not been sized. The full set of values is in the numerical output below.

## Computed results

```
Gaps in eV at 300 K: x, Gamma, X, L
  0.30  1.7981  1.9504  1.9006
  0.45  1.9851  1.9852  1.9969
  0.60  2.1722  2.0265  2.0932
D at x=0: 0.476 eV; at x=1: -0.503 eV
D at x=0.45: 0.057 meV
discriminant: 0.986612 eV^2; its root s: 0.9933 eV
crossover x_c: 0.45006; rejected root: 7.396
x_c by root search: 0.45006
gap at crossover: 1.9852 eV; wavelength: 624.5 nm
iterates: 0.00000 0.42424 0.44718 0.44973 0.45002 0.45005
error factor per iteration: 0.1147
L edge above crossover energy: 11.7 meV
Gamma-L crossing x: 0.4694; X-L crossing x: 0.4202
x_c if D is raised 10 meV: 0.4601; lowered: 0.4400
kT at 300 K: 25.85 meV
Rough masses (m0) and effective densities of states:
  Gamma: 1 valley(s), m = 0.1, 0.1, N = 7.935e+17 cm^-3
  X: 3 valley(s), m = 1.2, 0.23, N = 1.897e+19 cm^-3
  L: 4 valley(s), m = 1.6, 0.09, N = 1.143e+19 cm^-3
N_X/N_Gamma: 23.90
D for equal Gamma and X populations: 82.1 meV
x for equal Gamma and X populations: 0.3684
x where Gamma holds half of all electrons: 0.3392
Shares at x_c, Gamma X L: 2.9% 70.2% 26.9%
electron density: 1.0e+17 cm^-3
edge Boltzmann factor at x_c: 0.0037
edge Boltzmann factor at half-share x: 0.0630
Varshni alpha Gamma, X: 0.54, 0.46 meV/K; beta: 204 K
  77 K: D shift -12.6 meV, x_c = 0.4374
  400 K: D shift +6.9 meV, x_c = 0.4570
lattice constant: 0.56533 + 0.00078 x nm
C12/C11: 0.45; Gamma-X hydrostatic: -9.0 eV; X shear: 6.0 eV
strain in plane: -0.0621%; perpendicular: 0.0559%
strain shift of D at x_c: -8.5 meV
x_c of the strained layer: 0.4417
```
